Shell-averaged U and J and the Stoner parameter

The repulsion between electrons in a p, d or f shell enters the Hartree–Fock energy through two matrices, one for the direct interaction and one for exchange. We reduce these matrices to two numbers, U and J. We then show that the energy of a uniformly filled shell depends on its spin polarisation through one combination of them, the Stoner parameter I. A model of the europium 4f shell in EuO supplies the numbers at the end.

1. Premises and conventions

Premise 1. The shell has angular momentum l = 1, 2 or 3 (p, d or f) and contains g = 2l + 1 orbitals,

φ_m = R(r) Y_lm(Ω),   m = −l, …, l.

Here r is the distance from the nucleus and Ω is the direction. The spherical harmonics Y_lm are orthonormal. The real radial function R is the same for every m and for both spins, with ∫ R² r² dr = 1.

Premise 2. The interaction v between two electrons is independent of spin and is a function of their separation. For electrons at radii r and r′ whose directions enclose an angle γ, it can therefore be expanded in Legendre polynomials:

v = Σ_k v_k(r, r′) P_k(cos γ),   k = 0, 1, 2, …   (1)

For the Coulomb interaction in SI units, the generating function of the Legendre polynomials gives

v_k = (e²/4πε₀) (r_min)^k / (r_max)^(k+1),   (2)

where r_min and r_max are the smaller and the larger of r and r′. The derivation uses (1), so it also covers a screened interaction that obeys Premise 2.

Premise 3. We keep the interaction among the electrons of one shell on one site. The model has no spin–orbit coupling and no crystal-field splitting, and R does not change with the occupation.

Let c†_mσ create, and c_mσ remove, an electron in orbital m with spin σ = ↑ or ↓. The interaction Hamiltonian is

H = ½ Σ ⟨m₁m₂|v|m₃m₄⟩ c†_m₁σ c†_m₂σ′ c_m₄σ′ c_m₃σ,   (3)

summed over all four orbital labels and both spin labels. The matrix element is the integral of φ*_m₁(1) φ*_m₂(2) v φ_m₃(1) φ_m₄(2) over the positions 1 and 2 of the two electrons.

The shell holds N↑ and N↓ electrons of the two spins. We write N = N↑ + N↓ for their number and M = N↑ − N↓ for the spin polarisation.

2. The direct and exchange matrices

Hartree–Fock theory evaluates the energy in a Slater determinant, an antisymmetrised product of one-electron states. These states may extend over a crystal, so the occupation n_mσ of a local orbital may lie anywhere between 0 and 1. We take the local density matrix to be diagonal: ⟨c†_mσ c_m′σ′⟩ equals n_mσ when both labels agree and is zero otherwise.

For a determinant, Wick's theorem states that

⟨c†₁ c†₂ c₄ c₃⟩ = ⟨c†₁ c₃⟩⟨c†₂ c₄⟩ − ⟨c†₁ c₄⟩⟨c†₂ c₃⟩,

where each index stands for an orbital and a spin. Applied to (3), the first product contributes for any two spins and the second for equal spins. The interaction energy is

E = ½ Σ_mm′ Σ_σσ′ (U_mm′ − δ_σσ′ J_mm′) n_mσ n_m′σ′,   (4)

with the direct matrix U_mm′ = ⟨mm′|v|mm′⟩ and the exchange matrix J_mm′ = ⟨mm′|v|m′m⟩. Both are symmetric in m and m′.

By (4), a pair of electrons with opposite spins costs U_mm′, and a pair with equal spins costs U_mm′ − J_mm′. The definitions give J_mm = U_mm. The term with m = m′ and σ = σ′ therefore cancels, and no electron repels itself.

Because all orbitals share one radial function, the radial integrations can be collected in the Slater integrals

Fᵏ = ∫∫ R(r)² R(r′)² v_k(r, r′) r² r′² dr dr′.   (5)

The superscript on F is a label, not a power. Inserting (1) in the two matrix elements leaves angular integrals:

U_mm′ = Σ_k Fᵏ ∫∫ |Y_lm(Ω)|² P_k(cos γ) |Y_lm′(Ω′)|² dΩ dΩ′,   (6)

J_mm′ = Σ_k Fᵏ ∫∫ Y*_lm(Ω) Y_lm′(Ω) P_k(cos γ) Y*_lm′(Ω′) Y_lm(Ω′) dΩ dΩ′.   (7)

3. The addition theorem and three consequences

The addition theorem of spherical harmonics states, for any order λ, that

Σ_q Y_λq(Ω) Y*_λq(Ω′) = [(2λ + 1)/4π] P_λ(cos γ),   (8)

where q runs from −λ to λ.

First, set λ = l and Ω′ = Ω. Then cos γ = 1 and P_l(1) = 1, which gives Unsöld's theorem:

Σ_m |Y_lm(Ω)|² = g/4π.   (9)

A shell with equal occupation of all its orbitals has a spherical charge density.

Second, multiply (8) by Y_lm(Ω′) and integrate over Ω′. Orthonormality removes every term except λ = l, q = m:

∫ P_λ(cos γ) Y_lm(Ω′) dΩ′ = δ_λl (4π/g) Y_lm(Ω).   (10)

Third, use (8) with λ = k to factorise P_k in (6) and (7). The integral over the azimuth selects q = 0 in (6) and q = m − m′ in (7). The individual elements become

U_mm′ = Σ_k C_k(m, m) C_k(m′, m′) Fᵏ,   J_mm′ = Σ_k C_k(m, m′)² Fᵏ,   (11)

with the real coefficients

C_k(m, m′) = √[4π/(2k + 1)] ∫ Y*_lm Y_kq Y_lm′ dΩ,   q = m − m′,

which are zero when |q| exceeds k. The averages follow from (9) and (10) without these coefficients. We use (11) in Section 10 to check them.

4. The average direct interaction

Define U as the mean of U_mm′ over all g² ordered pairs of orbitals. The pairs with m = m′ are included, since two electrons of opposite spin can share an orbital.

Sum (6) over m′. By Unsöld's theorem the density at Ω′ becomes the constant g/4π. The integral of P_k(cos γ) over Ω′ is 4π for k = 0 and zero for every other k, because P_k is orthogonal to P₀ = 1. The remaining integral of |Y_lm|² is 1. Hence

Σ_m′ U_mm′ = g F⁰   for every m.   (12)

Summing over the g values of m and dividing by g² gives the first result:

U = (1/g²) Σ_mm′ U_mm′ = F⁰.   (13)

The Slater integrals with k > 0 change individual elements of the direct matrix, but they cancel in each row sum.

5. The row sum of the exchange matrix

Now sum (7) over m′. The two factors that carry m′ are evaluated at different directions, so we need the full addition theorem (8):

Σ_m′ J_mm′ = (g/4π) Σ_k Fᵏ ∫∫ Y*_lm(Ω) P_k(cos γ) P_l(cos γ) Y_lm(Ω′) dΩ dΩ′.

With x = cos γ, the product P_k(x) P_l(x) is a polynomial and can be written as Σ_λ A_λ P_λ(x). By (10), the term λ = l is the one that survives the integral over Ω′. Its coefficient follows from the orthogonality relation ∫ P_λ P_λ′ dx = 2δ_λλ′/(2λ + 1), where x runs from −1 to 1:

A_l = g w_k,   w_k = ½ ∫ P_l(x)² P_k(x) dx.   (14)

The double angular integral is thus g w_k × 4π/g = 4π w_k, and

Σ_m′ J_mm′ = g Σ_k w_k Fᵏ   for every m.

The weights w_k have three properties. They vanish for odd k, because P_l² is an even function. They vanish for k > 2l, because P_k is orthogonal to every polynomial of lower degree and P_l² has degree 2l. Finally w₀ = 1/g, by the orthogonality relation. Separating the term k = 0 gives

Σ_m′ J_mm′ = F⁰ + g S,   S = w₂F² + w₄F⁴ + … ,   (15)

where the sum S ends at k = 2l.

6. The average exchange parameter

Two electrons of equal spin must occupy different orbitals, which leaves g(g − 1) ordered pairs. We define J by requiring that U − J be the mean energy of such a pair:

U − J = [1/(g(g − 1))] Σ_(m≠m′) (U_mm′ − J_mm′).   (16)

Since U_mm − J_mm = 0, the diagonal terms can be added to the sum without changing it. The sum then runs over complete rows, and (12) and (15) apply:

Σ_mm′ (U_mm′ − J_mm′) = g²F⁰ − g(F⁰ + gS) = g(g − 1)F⁰ − g²S.

Dividing by g(g − 1) gives U − J = F⁰ − gS/(g − 1). With U = F⁰ and g − 1 = 2l,

J = [(2l + 1)/2l] (w₂F² + w₄F⁴ + …).   (17)

Thus J does not contain F⁰. Because gS = 2lJ, the row sum (15) takes the form

Σ_m′ J_mm′ = U + 2lJ   for every m.   (18)

It remains to find the weights. By (14) and orthogonality, the coefficient of P_k in the Legendre expansion of P_l² is (2k + 1)w_k. The polynomials we need are

P₁ = x,
P₂ = (3x² − 1)/2,
P₃ = (5x³ − 3x)/2,
P₄ = (35x⁴ − 30x² + 3)/8,
P₆ = (231x⁶ − 315x⁴ + 105x² − 5)/16.

Squaring the first three and matching powers of x from the highest downward gives

P₁² = 1/3 + (2/3)P₂,
P₂² = 1/5 + (2/7)P₂ + (18/35)P₄,
P₃² = 1/7 + (4/21)P₂ + (18/77)P₄ + (100/231)P₆.

Division of each coefficient by 2k + 1 yields the weights:

p shell: w₂ = 2/15,
d shell: w₂ = 2/35, w₄ = 2/35,
f shell: w₂ = 4/105, w₄ = 2/77, w₆ = 100/3003.

The prefactor in (17) is 3/2, 5/4 and 7/6 for the three shells. The second result is therefore

p shell: J = F²/5,   (19a)

d shell: J = (F² + F⁴)/14,   (19b)

f shell: J = 2F²/45 + F⁴/33 + 50F⁶/1287 = (286F² + 195F⁴ + 250F⁶)/6435.   (19c)

These results hold in any orthonormal basis of the shell, including real orbitals such as p_x, p_y and p_z. The sum in (8) is unchanged by a unitary transformation of the harmonics, and (10) is linear in Y_lm. Each step leading to (12) and (18) therefore carries over.

The parameter J must be distinguished from the mean of the off-diagonal elements J_mm′. Call that mean J_off, and let U_diag be the mean of the g elements U_mm. Removing the diagonal element from each row in (18) and averaging over the rows gives 2l J_off = U + 2lJ − U_diag, or

J_off = J − (U_diag − U)/2l.   (20)

For example, the p_z orbital has the angular density [1 + 2P₂(cos θ)]/4π, where θ is the polar angle. In (6) each of the two angular integrations supplies a factor 2/5 for k = 2, so its diagonal element is F⁰ + 4F²/25. The orbitals p_x and p_y are rotated copies with the same value. In this basis (20) gives J_off = 3F²/25, which is 3/5 of J.

7. Uniform filling and the Stoner parameter

Premise 4. For each spin, all orbitals of the shell are equally occupied: n_mσ = N_σ/g.

The occupations now come out of the orbital sums in (4):

E = ½ (N²/g²) Σ_mm′ U_mm′ − ½ [(N↑² + N↓²)/g²] Σ_mm′ J_mm′.

The first double sum is g²U by (13). The second is g(U + 2lJ) by (18). Hence

E = ½ U N² − ½ I (N↑² + N↓²),   (21)

where

I = (U + 2lJ)/(2l + 1).   (22)

This is the third result. The parameter I is the mean of the whole exchange matrix, diagonal included. That diagonal, J_mm = U_mm, is the route by which F⁰ enters I.

To display the dependence on polarisation, substitute N↑ = (N + M)/2 and N↓ = (N − M)/2. Then N↑² + N↓² = (N² + M²)/2, and

E = (U/2 − I/4) N² − I M²/4.   (23)

We define the Stoner parameter as the coefficient of −M²/4 in the interaction energy per site at fixed N. By (23) it is the I of (22). For positive I, polarising the shell lowers its interaction energy.

The same parameter sets the spin splitting of the levels. The Hartree–Fock shift of a level is the derivative of (4) with respect to its occupation:

ε_mσ = Σ_m′ [U_mm′ (n_m′↑ + n_m′↓) − J_mm′ n_m′σ].

Inserting uniform occupations and the row sums (12) and (18) gives

ε_σ = U N − I N_σ,   ε↓ − ε↑ = I M.   (24)

The shift is the same for every orbital in every orthonormal basis of the shell. For each spin the mean field is therefore a multiple of the unit matrix. It does not split or mix the orbitals, so Premise 4 is self-consistent.

8. The Stoner criterion

Premise 5. Identical shells sit on the sites of a lattice, at zero temperature. An electron hops between sites without changing m or σ, with amplitudes that are the same for all m and σ. We compare Hartree–Fock states that have the same N and the same M on every site.

All g orbitals then form identical bands, and filling these bands equally satisfies Premise 4. Let D be the density of states per site and per spin, summed over the g orbitals, at the Fermi level of the unpolarised state. We take the density of states to be continuous and nonzero there.

To create a small polarisation M, move M/2 electrons per site from spin ↓ to spin ↑. To leading order, the highest filled band energy rises by δ = M/2D for spin ↑ and falls by δ for spin ↓. The transferred electrons start, on average, δ/2 below the original Fermi level and end δ/2 above it. The band energy thus rises by (M/2)δ = M²/4D. Adding the term in M from (23) gives, to second order in M,

ΔE = (M²/4)(1/D − I).   (25)

The unpolarised state is unstable against a uniform polarisation when

I D > 1.   (26)

For a half-filled band with a constant density of states over a width W, we have D = g/W. The transfer argument then needs no expansion, and (25) holds up to full polarisation, |M| = g. Condition (26) becomes

U + 2lJ > W.   (27)

When (27) holds, ΔE decreases steadily with |M|, and the lowest of the states compared is fully polarised.

9. A check on the half-filled shell

For an isolated shell with N↑ = g and N↓ = 0, equation (24) gives the splitting gI = U + 2lJ. We can obtain the same quantity from eigenvalues of H, without the mean-field step.

By Premise 2, H conserves N↑, N↓ and the orbital angular momentum L_z, which in units of ħ is the sum of the occupied m values. A determinant that is the sole state of the shell with its values of these three quantities is therefore an eigenstate, and (4) is its eigenvalue.

The determinant with all g spin-↑ orbitals filled is such a state. It contains g(g − 1)/2 pairs of equal spin, so by (16) its energy is

E₀ = ½ g(g − 1)(U − J).

Removing the electron in orbital m leaves the sole state with N↑ = g − 1, N↓ = 0 and L_z = −m. The energy falls by the row sum of U_mm′ − J_mm′:

E₀ − E₋ = gU − (U + 2lJ) = 2l(U − J).

Adding instead a spin-↓ electron in orbital m gives the sole state with N↑ = g, N↓ = 1 and L_z = m. The added electron has no partner of equal spin, so the energy rises by the row sum of U_mm′:

E₊ − E₀ = gU.

Neither difference depends on m. The addition energy exceeds the removal energy by

Δ = E₊ + E₋ − 2E₀ = U + 2lJ = gI.   (28)

Any one-electron level energy common to the shell cancels in this combination. The Hartree–Fock splitting of the fully polarised half-filled shell thus equals a difference of eigenvalues of H.

10. Numerical illustration: a model of Eu 4f in EuO

We model each europium site by a 4f shell with an assumed occupation of seven electrons, so that l = 3, g = 7 and N = 7. The model has three further assumed parameters: a mean shell radius of 0.6 Å, a screened average repulsion U = 7 eV, and a 4f band of constant density of states with width W = 1 eV. The results below belong to this model and are not measured properties of EuO.

For the radial function we assume the nodeless form R ∝ r³ exp(−r/2b). With s = r/b, the normalised radial distribution is

R² r² dr = s⁸ exp(−s) ds/8!.

Its mean radius is 9b, which fixes b = 0.0667 Å.

For the Coulomb interaction, (2) and (5) give Fᵏ = (e²/4πε₀b) f_k with a dimensionless integral f_k. The integrand is symmetric in the two radii, so we integrate over s′ < s and double the result:

f_k = [2/(8!)²] ∫₀^∞ ds s^(7−k) exp(−s) ∫₀^s ds′ (s′)^(8+k) exp(−s′).

Substitute s′ = ts, with t between 0 and 1. The integral over s becomes ∫ s¹⁶ exp[−(1 + t)s] ds = 16!/(1 + t)¹⁷, which leaves

f_k = [2 × 16!/(8!)²] ∫₀¹ t^(8+k) (1 + t)^(−17) dt.   (29)

The energy scale is e²/4πε₀b = 216.0 eV, and (29) gives

k = 0: f₀ = 0.1005, unscreened F⁰ = 21.70 eV,
k = 2: f₂ = 0.05628, F² = 12.16 eV,
k = 4: f₄ = 0.03760, F⁴ = 8.12 eV,
k = 6: f₆ = 0.02782, F⁶ = 6.01 eV.

We assume that screening subtracts a constant V_s from the interaction within the shell. A constant contributes to the term k = 0 of (1) and to no other, so it lowers F⁰ and leaves F², F⁴ and F⁶ unchanged. By (13), the assumed U corresponds to V_s = 14.70 eV.

Equations (19c) and (22) now give

J = 1.020 eV,

I = (U + 6J)/7 = 1.874 eV.

Of this Stoner parameter, 1.000 eV comes from U and 0.874 eV from J. A pair of equal spins costs on average U − J = 5.98 eV.

To check the row sum (18), we compute the individual elements from (11). Each line below gives the diagonal element J_mm = U_mm, then the sum of the six off-diagonal exchange elements in that row, then their total:

m = 0: 8.459 eV + 4.660 eV = 13.119 eV,
m = ±1: 7.677 eV + 5.442 eV = 13.119 eV,
m = ±2: 7.395 eV + 5.724 eV = 13.119 eV,
m = ±3: 8.419 eV + 4.701 eV = 13.119 eV.

The two parts vary from orbital to orbital, while every total equals U + 6J. By (28) this is also the splitting between the filled and the empty 4f levels of the polarised shell, Δ = 13.12 eV.

The model band has D = 7/W = 7.0 states per eV, per site and per spin. The Stoner product is I D = 13.1, which exceeds 1. By (25), the lowest of the states compared has M = 7 and lies 21.2 eV per site below the unpolarised Hartree–Fock state. Its filled spin-↑ band and its empty spin-↓ band are separated by Δ − W = 12.1 eV.

In this state the occupied m values sum to zero, so the magnetic moment comes from spin. With the electron g-factor taken as 2, it is 7μ_B per site, where μ_B is the Bohr magneton. The rock-salt cell of EuO contains four europium sites and has the lattice constant a = 5.144 Å (compiled value, Söllinger 2010). The site density is 4/a³ = 2.94 × 10²² cm⁻³, and the magnetisation of the fully polarised model, multiplied by the vacuum permeability μ₀, is μ₀ × 7μ_B × 4/a³ = 2.40 T.